Impact ionisation cross section of a shallow donor

RESULT

A free electron of kinetic energy E strikes a neutral donor of ionisation energy Eᵢ. In the classical binary-collision model defined below, the ionisation cross section is

σ(E) = π C² (1/E)(1/Eᵢ − 1/E) for E ≥ Eᵢ, and σ(E) = 0 for E < Eᵢ, (1)

with C = e²/(4πε). It has a single maximum, at E = 2Eᵢ:

σₘ = π [C/(2Eᵢ)]². (2)

For a hydrogenic donor, Eᵢ = C/(2a*) with a* = ħ²/(mC), and the maximum becomes σₘ = π a*².

For Maxwellian carriers at temperature T, write x = Eᵢ/kT and v̄ = √(8kT/(πm)). The ionisation coefficient α = ⟨σv⟩ is

α(T) = 4 σₘ v̄ G(x) exp(−x), G(x) = x [1 − x exp(x) E₁(x)], (3)

where E₁(x) = ∫ₓ^∞ exp(−w)/w dw is the exponential integral. For x > 0 the factor G lies between 1 − 2/x and 1. At fixed Eᵢ, α therefore approaches 4σₘv̄ exp(−Eᵢ/kT) as kT/Eᵢ → 0: an activated exponential with a prefactor proportional to √T.

The reverse process is three-body Auger capture, in which one electron is captured and a second electron carries off the released energy. If its rate per volume is B n² N₊, then

α = n₁ B, n₁ = (N_c/g) exp(−Eᵢ/kT), (4)

B(T) = 16π g σₘ ħ³ G(x)/(M m² kT). (5)

CONVENTIONS AND PREMISES

Energies of free electrons are measured from the conduction-band edge. The charge of the electron is −e, and ε = εᵣε₀ is the static permittivity of the crystal. The constant C has the dimension energy times length. The densities of free electrons, neutral donors and ionised donors are n, N₀ and N₊. The coefficient α has the dimension volume per time, and B has the dimension volume squared per time.

P1. The band has M equivalent valleys, each parabolic and isotropic with mass m and twofold spin degeneracy. An electron stays in its valley during a collision.

P2. In the collision, the bound electron is replaced by a free electron of mass m at rest. The two electrons follow classical trajectories, are distinguishable, and repel each other with the unscreened potential energy C/r. The force of the donor ion on either electron is omitted during the collision.

P3. The donor is ionised if the energy W transferred to its electron is at least Eᵢ. The released electron keeps the energy W − Eᵢ.

P4. The neutral donor has one bound level of degeneracy g. The ionised donor has statistical weight 1. Excited bound levels are omitted.

P5. For the thermal coefficients, the free electrons are nondegenerate and Maxwellian at temperature T, and the donors are at rest.

P6. In thermal equilibrium each ionisation channel is balanced by its own reverse channel (detailed balance).

PROOF OF THE CROSS SECTION

Step 1: deflection in the relative motion. Let the incident electron have speed v, so E = mv²/2, and let b be the impact parameter. The relative motion has reduced mass μ = m/2, initial speed v and angular momentum L = μvb. The force is central and repulsive, of magnitude C/r².

The relative orbit is symmetric about the line from the force centre to the point of closest approach. Measure the polar angle φ from this line. If θ is the deflection angle, φ runs from −(π − θ)/2 to (π − θ)/2. The relative momentum has magnitude μv before and after the collision, and its change points along the symmetry line with magnitude 2μv sin(θ/2).

The same change is the time integral of the force component along that line. Conservation of angular momentum, μr² dφ/dt = μvb, gives dt/r² = dφ/(vb). Hence

2μv sin(θ/2) = ∫ (C/r²) cos φ dt = [C/(vb)] ∫ cos φ dφ = [2C/(vb)] cos(θ/2).

Division by 2μv cos(θ/2) gives tan(θ/2) = C/(μv²b). Since μv² = mv²/2 = E,

tan(θ/2) = C/(Eb). (6)

Step 2: energy transfer. The centre of mass moves with velocity v/2 along the incident direction, given by the unit vector u₀. In the centre-of-mass frame the target electron has velocity −(v/2)u₀ before the collision and −(v/2)u₁ afterwards, where u₁ is u₀ turned by θ. Its final velocity in the crystal frame is therefore (v/2)(u₀ − u₁). Because |u₀ − u₁|² = 2(1 − cos θ) = 4 sin²(θ/2), the transferred energy is

W = (m/2) v² sin²(θ/2) = E sin²(θ/2).

With sin² = tan²/(1 + tan²) and equation (6),

W(b) = E/[1 + (Eb/C)²]. (7)

Step 3: ionising impact parameters. W(b) decreases from E at b = 0 towards zero as b grows. If E < Eᵢ, no impact parameter satisfies W ≥ Eᵢ, and σ = 0. If E ≥ Eᵢ, ionisation occurs for b ≤ bᵢ, where W(bᵢ) = Eᵢ. Equation (7) gives

bᵢ² = (C/E)² (E/Eᵢ − 1).

The cross section is the area of the disc of radius bᵢ:

σ(E) = πbᵢ² = πC² (1/E)(1/Eᵢ − 1/E),

which is equation (1).

Replacing Eᵢ by a variable W in this result gives the cross section for a transfer of at least W. Its negative derivative with respect to W is the differential cross section

dσ/dW = πC²/(E W²), 0 < W ≤ E. (8)

Integration of equation (8) from Eᵢ to E returns equation (1).

Step 4: maximum. Put y = Eᵢ/E, with 0 < y ≤ 1. Then

σ = (πC²/Eᵢ²) y(1 − y) = σₘ · 4y(1 − y) = σₘ [1 − (1 − 2y)²], (9)

where σₘ = πC²/(4Eᵢ²). The squared term is nonnegative and vanishes at y = 1/2 alone, so the single maximum is σₘ at E = 2Eᵢ. This proves equation (2). At E = 4Eᵢ the cross section is 3/4 of its maximum.

Two limits follow from equation (1). Just above threshold, σ rises linearly, as πC²(E − Eᵢ)/Eᵢ³. For E → ∞, the product Eσ tends to πC²/Eᵢ.

Step 5: hydrogenic donor. The Coulomb ground state for mass m and attraction −C/r has Bohr radius a* = ħ²/(mC) and binding energy E_H = C/(2a*) = mC²/(2ħ²). If Eᵢ = E_H, then C/(2Eᵢ) = a* and σₘ = πa*². If Eᵢ differs from E_H, the same substitution gives

σₘ = πa*² (E_H/Eᵢ)². (10)

A donor bound more strongly than the hydrogenic level thus has a smaller peak cross section than πa*².

PROOF OF THE THERMAL COEFFICIENT

Step 6: Maxwellian average. The normalised energy distribution is

f(E) = (2/√π) (kT)^(−3/2) √E exp(−E/kT), (11)

and the speed is v = √(2E/m). With w = E/kT, the average of σv becomes

α = ∫ σ v f dE = v̄ ∫ₓ^∞ σ(w kT) w exp(−w) dw,

since (2/√π)√(2kT/m) = √(8kT/(πm)) = v̄. Equation (9) with y = x/w gives σ = 4σₘ x(w − x)/w². Therefore

α = 4σₘ v̄ x ∫ₓ^∞ (1 − x/w) exp(−w) dw = 4σₘ v̄ x [exp(−x) − x E₁(x)].

Taking out exp(−x) gives equation (3).

Step 7: activated limit. Substitute w = x + t in the last integral. Then

G(x) = ∫₀^∞ [xt/(x + t)] exp(−t) dt. (12)

For t ≥ 0 the bracket equals t − t²/(x + t), which lies between t − t²/x and t. The integrals of t exp(−t) and t² exp(−t) from zero to infinity are 1 and 2. Hence

1 − 2/x ≤ G(x) ≤ 1.

Both bounds tend to 1 for x → ∞, so α/[4σₘv̄ exp(−x)] → 1. Since v̄ is proportional to √T, this establishes the stated temperature dependence.

PROOF OF THE RELATION TO AUGER CAPTURE

Step 8: equilibrium densities. Let η be the chemical potential, E_c the band edge and E_c − Eᵢ the donor level. For nondegenerate electrons n = N_c exp[(η − E_c)/kT], with

N_c = 2M [mkT/(2πħ²)]^(3/2).

The statistical weights of P4 give N₀/N₊ = g exp[(η − E_c + Eᵢ)/kT]. Division eliminates η:

n N₊/N₀ = (N_c/g) exp(−Eᵢ/kT) = n₁. (13)

Step 9: balance of total rates. The ionisation rate per volume is α n N₀ and the Auger capture rate is B n² N₊. By P6 they are equal in equilibrium, so α = B n N₊/N₀. Equation (13) turns this into α = n₁B, which is equation (4).

Step 10: balance channel by channel. An ionising collision with initial energy E and transfer W leaves two free electrons with energies

s = E − W, q = W − Eᵢ, so that E = s + q + Eᵢ.

In the reverse event the electron of energy q is captured and the electron of energy s leaves with energy E. Let K(s, q) be the rate coefficient for this event. The change of variables from (E, W) to (s, q) has a Jacobian of magnitude 1, and P6 requires

n N₀ f(E) v(E) (dσ/dW) = n² N₊ f(s) f(q) K(s, q).

Equation (11) gives

f(E)/[f(s) f(q)] = (√π/2)(kT)^(3/2) √(E/(sq)) exp(−Eᵢ/kT).

Dividing by n₁ cancels the exponential. Inserting v = √(2E/m), equation (8) with W = q + Eᵢ, and N_c yields

K(s, q) = π³ g C² ħ³/[M m² √(sq) (q + Eᵢ)²]. (14)

The temperature has dropped out: K is a property of the collision and not of the distribution.

Step 11: the Auger coefficient. Average K over two independent Maxwellian electrons. The square roots cancel those in f(s) and f(q), the integral over s gives kT, and with t = q/kT

B = ∫∫ f(s) f(q) K ds dq = [4π² g C² ħ³/(M m² (kT)³)] ∫₀^∞ exp(−t)/(t + x)² dt.

Integration by parts gives 1/x − exp(x)E₁(x) = G(x)/x² for the remaining integral. Since (kT)²x² = Eᵢ² and C²/Eᵢ² = 4σₘ/π, equation (5) follows. For x → ∞ at fixed Eᵢ, G → 1 and B becomes proportional to 1/T.

Step 12: use outside equilibrium. The functions σ and K do not depend on n, N₀ or N₊. As long as the free electrons remain Maxwellian, α and B keep the values calculated above when these densities depart from equilibrium. In α = n₁B the temperature is then that of the carriers. The net generation rate due to these two processes is

α n N₀ − B n² N₊ = B n (n₁N₀ − nN₊). (15)

Ionisation exceeds Auger capture when nN₊ < n₁N₀.

NUMERICAL ILLUSTRATION: ARSENIC DONORS IN A SILICON GAIN REGION

Consider a model of the gain region of a silicon solid-state photomultiplier, in which conduction electrons ionise neutral arsenic donors. The compiled static dielectric constant of silicon is εᵣ = 11.7 (Ioffe Institute, 300 K), and the model uses this value at the carrier temperature too. The remaining parameters are assumed: Eᵢ = 50 meV, m = 0.3 mₑ, M = 6, g = 2, a neutral-donor density N₀ = 10¹⁷ cm⁻³, and a carrier temperature T = 100 K representing electrons heated by the field.

Peak cross section. The Coulomb constant is C = 0.123 eV nm. The largest cross section occurs at E = 2Eᵢ = 100 meV, where the ionising disc has radius C/(2Eᵢ) = 1.23 nm. Equation (2) gives

σₘ = 4.76 × 10⁻¹⁴ cm².

The hydrogenic values for the same m and εᵣ are E_H = 29.8 meV and a* = 2.06 nm. The assumed Eᵢ is larger than E_H, so equation (10) applies, and σₘ is smaller than πa*² = 1.34 × 10⁻¹³ cm².

For randomly placed donors, an electron held at energy 2Eᵢ travels a mean path 1/(N₀σₘ) = 2.10 µm before it ionises one. Because σ(E) ≤ σₘ, no other fixed energy gives a shorter mean path in this model.

Thermal coefficients. At the assumed carrier temperature x = 5.80 and G = 0.765. Equations (3), (4) and (5) give

α = 4.99 × 10⁻⁹ cm³ s⁻¹,
n₁ = 7.19 × 10¹⁵ cm⁻³,
B = 6.94 × 10⁻²⁵ cm⁶ s⁻¹.

The mean time for one free electron to ionise a donor is 1/(αN₀) = 2.00 ns.

Balance with Auger capture. Let the ionised donors be compensated by the free electrons alone, so that N₊ = n. Equation (15) then vanishes at n = √(n₁N₀) = 2.68 × 10¹⁶ cm⁻³, with N₀ held at its assumed value. This density is less than one hundredth of N_c = 4.76 × 10¹⁸ cm⁻³, in keeping with the nondegenerate premise. Below it, impact ionisation adds electrons faster than Auger capture removes them; above it, the order is reversed.